# The Delta gauge and its normalized forms Delta_1, epsilon and nu: verification in Python

```python
"""Delta gauge and its normalized forms for two energy-volume curves a and b.

Result under test for two curves with the same B1
(leading order in errors, each coefficient leading in w):
  Delta   = V*B*sqrt(Q)
  Q       = w^2 v^2/3 + w^4 (5 B1 + 2) v b/30 + w^4 b^2/20
  Delta_1 = Vref*Bref*sqrt(Q)
  epsilon = sqrt(45 Q)/w^2              when also |v| is much less than w
  nu      = 100 sqrt(v^2 + (b/20)^2)    when B1 has no error
For a volume error alone that is not small against w:
  epsilon = e0/sqrt(1 + e0^2/4),  e0 = sqrt(15)|v|/w
V, B: mean equilibrium volume and bulk modulus; B1: pressure derivative of B;
v, b: relative differences of volume and modulus; d: difference of B1;
w: half-width of the volume window relative to V.
Curves have their minima at zero energy.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const

mp.mp.dps = 30
BOHR = const.physical_constants["Bohr radius"][0]
MEV = BOHR**3 * 1e9 / const.e * 1e3      # one bohr^3 GPa in meV
NODES, WEIGHTS = np.polynomial.legendre.leggauss(30)
W = 0.06


def birch(V0, B, B1):
    """Birch-Murnaghan energy curve."""
    def energy(V):
        y = (V0 / V)**(2 / 3) - 1
        return 9 / 16 * B * V0 * (2 * y**2 + (B1 - 4) * y**3)
    return energy


def morse(depth, r0, t):
    """Morse solid: volume per atom r^3, no bulk modulus put in."""
    def energy(V, exp=np.exp):
        return depth * (1 - exp(-t * (V**(1 / 3) / r0 - 1)))**2
    return energy


def modulus_and_slope(energy, V0):
    """B = V E'' and B1 = dB/dP from their definitions at the minimum."""
    V0 = mp.mpf(V0)
    second = mp.diff(energy, V0, 2)
    slope = mp.diff(lambda V: V * mp.diff(energy, V, 2), V0)
    return float(V0 * second), float(-slope / second)


def measures(Ea, Eb, V, w=W):
    """Delta and epsilon from their definitions, by quadrature."""
    grid = V * (1 + w * NODES)
    mean = lambda g: np.dot(WEIGHTS, g) / 2
    ea, eb = Ea(grid), Eb(grid)
    square = mean((ea - eb)**2)
    va = mean((ea - mean(ea))**2)
    vb = mean((eb - mean(eb))**2)
    return np.sqrt(square), np.sqrt(square / np.sqrt(va * vb))


def pair(V, B, B1, v, b, d=0.0):
    """Two Birch-Murnaghan curves with given differences about the mean."""
    return [birch(V * (1 + s * v / 2), B * (1 + s * b / 2), B1 + s * d / 2)
            for s in (1, -1)]


def lead_Q(v, b, B1, w=W):
    return (w**2 * v**2 / 3 + w**4 * (5 * B1 + 2) * v * b / 30
            + w**4 * b**2 / 20)


# The curve parameters have their thermodynamic meaning.
B_num, B1_num = modulus_and_slope(birch(2.0, 3.0, 4.5), 2.0)
assert abs(B_num - 3.0) < 1e-8 and abs(B1_num - 4.5) < 1e-8

# Coefficients of the quadratic form, and their remainders of order w^2.
B1 = 4.0


def coefficients(w):
    Q = lambda v, b, d: measures(*pair(1.0, 1.0, B1, v, b, d), 1.0, w)[0]**2
    v, b, d = 1e-4, 1e-3, 1e-2
    grid = 1 + w * NODES
    e = birch(1.0, 1.0, B1)(grid)
    avg = np.dot(WEIGHTS, e) / 2
    return np.array([
        Q(v, 0, 0) / v**2,
        (Q(v, b, 0) - Q(v, -b, 0)) / (2 * v * b),
        Q(0, b, 0) / b**2,
        (Q(v, 0, d) - Q(v, 0, -d)) / (2 * v * d),
        Q(0, 0, d) / d**2,
        np.dot(WEIGHTS, (e - avg)**2) / 2])


def leading_coefficients(w):
    return np.array([w**2 / 3, w**4 * (5 * B1 + 2) / 30, w**4 / 20,
                     w**4 / 15, w**6 / 252, w**4 / 45])


coef, lead = coefficients(W), leading_coefficients(W)
dev = coef / lead - 1
dev_half = coefficients(W / 2) / leading_coefficients(W / 2) - 1
assert np.all(np.abs(dev) < 0.08)
assert np.all(np.abs(dev / dev_half - 4) < 0.4)   # remainder goes as w^2

# With mean parameters the correction is of second order in the errors.
g = [measures(*pair(1.0, 1.0, B1, 0.02 * t, 0.2 * t), 1.0)[0] / t
     for t in (1.0, 0.5, 0.01)]
order_ratio = (g[0] - g[2]) / (g[1] - g[2])
assert 3.6 < order_ratio < 4.5


# Morse solids: moduli come from curvature, not from input.
def morse_case(depth, r0, t):
    data = []
    for s in (1, -1):
        dep, r = depth * (1 - s * 0.015), r0 * (1 + s * 0.0005)
        E = morse(dep, r, t)
        Bm, slope = modulus_and_slope(lambda V: E(V, mp.exp), r**3)
        data.append((E, r**3, Bm, slope))
    (Ea, Va, Ba, sa), (Eb, Vb, Bb, sb) = data
    V, B = (Va + Vb) / 2, (Ba + Bb) / 2
    v, b = (Va - Vb) / V, (Ba - Bb) / B
    D, eps = measures(Ea, Eb, V)
    Q = lead_Q(v, b, (sa + sb) / 2)
    return D, eps, V * B, V * B * np.sqrt(Q), np.sqrt(45 * Q) / W**2


m1, m2 = morse_case(0.1, 5.0, 3.0), morse_case(0.35, 4.0, 3.0)
m3 = morse_case(0.2, 4.5, 4.0)
assert abs((m2[0] / m1[0]) / (m2[2] / m1[2]) - 1) < 1e-6
for m in (m1, m2, m3):
    assert abs(m[3] / m[0] - 1) < 0.04        # remainder of order w^2
    assert abs(m[4] / m[1] - 1) < 0.04


def refit(energy, V):
    """V0, B, B1 from seven sampled energies, by a cubic in V^(-2/3)."""
    s = np.linspace(1 - W, 1 + W, 7)
    p = np.poly1d(np.polyfit(s**(-2 / 3) - 1, energy(V * s), 3))
    roots = p.deriv().roots
    z = float(np.real(roots[np.argmin(np.abs(roots))]))
    s0 = (1 + z)**(-1.5)
    z1, z2 = -2 / 3 * s0**(-5 / 3), 10 / 9 * s0**(-8 / 3)
    p2, p3 = p.deriv(2)(z), p.deriv(3)(z)
    e2, e3 = p2 * z1**2, p3 * z1**3 + 3 * p2 * z1 * z2
    return np.array([V * s0, s0 * e2 / V, -1 - s0 * e3 / e2])


NU_WEIGHTS = np.array([1, 1 / 20, 1 / 400])
V_REF, B_REF = 30.0, 100.0
SCALE = V_REF * B_REF * MEV
solids = {"soft": (200.0, 10.0), "hard": (100.0, 300.0)}
v0, b0 = 0.003, 0.04

print(f"window half-width w = {W:.2f}; B1 = {B1:.1f}")
print(f"1 bohr^3 GPa = {MEV:.5f} meV")
print(f"Vref = {V_REF:.0f} bohr^3, Bref = {B_REF:.0f} GPa, "
      f"product = {SCALE:.1f} meV")
names = ["v^2", "v b", "b^2", "v d", "d^2", "variance"]
print("coefficient: quadrature, leading formula, deviation in %")
for n, c, l, q in zip(names, coef, lead, dev):
    print(f"  {n:8s} {c:.4e} {l:.4e} {100 * q:+.2f}")
print(f"correction ratio on halving the errors = {order_ratio:.2f}")
print(f"Morse solids: ratio of V*B = {m2[2] / m1[2]:.4f}, "
      f"ratio of Delta = {m2[0] / m1[0]:.4f}")

result = {}
for name, (V, B) in solids.items():
    print(f"{name}: V = {V:.0f} bohr^3, B = {B:.0f} GPa, "
          f"V*B = {V * B * MEV:.1f} meV")
    for b in (-b0, b0):
        Ea, Eb = pair(V, B, B1, v0, b)
        D, eps = measures(Ea, Eb, V)
        D *= MEV
        D1 = D * V_REF * B_REF / (V * B)
        Q = lead_Q(v0, b, B1)
        D_lead, D1_lead = V * B * MEV * np.sqrt(Q), SCALE * np.sqrt(Q)
        eps_lead = np.sqrt(45 * Q) / W**2
        pa, pb = refit(Ea, V), refit(Eb, V)
        nu = 100 * np.linalg.norm(NU_WEIGHTS * (pa - pb) / ((pa + pb) / 2))
        nu_ref = 100 * np.linalg.norm(NU_WEIGHTS * (pa - pb) / pb)
        nu_lead = 100 * np.sqrt(v0**2 + (b / 20)**2)
        assert abs(D_lead / D - 1) < 0.03     # remainder of order w^2
        assert abs(D1_lead / D1 - 1) < 0.03
        assert abs(eps_lead / eps - 1) < 0.03
        assert abs(nu / nu_lead - 1) < 1e-5
        assert abs(nu_ref / nu_lead - 1) < v0 + b0
        result[name, b] = (D, D1, eps, nu)
        print(f" v = {100 * v0:.1f} %, b = {100 * b:+.0f} %, Q = {Q:.4e}")
        print(f"  Delta   = {D:.4f} meV/atom, leading {D_lead:.4f}")
        print(f"  Delta_1 = {D1:.4f} meV/atom, leading {D1_lead:.4f}")
        print(f"  epsilon = {eps:.4f}, leading {eps_lead:.4f}")
        print(f"  nu = {nu:.4f}, leading {nu_lead:.4f}, "
              f"normalized by curve b alone {nu_ref:.4f}")

soft, hard = result["soft", -b0], result["hard", -b0]
assert abs(hard[0] / soft[0] - 15) < 1e-6
assert abs(hard[1] / soft[1] - 1) < 1e-8
assert abs(hard[2] / soft[2] - 1) < 1e-8
assert result["soft", b0][2] > 1.05 * soft[2]   # epsilon sees sign of v*b
assert abs(result["soft", b0][3] / soft[3] - 1) < 1e-5   # nu does not
print(f"hard/soft: B ratio = {300.0 / 10.0:.0f}, "
      f"Delta ratio = {hard[0] / soft[0]:.4f}")
terms = (W**2 * v0**2 / 3, W**4 * (5 * B1 + 2) * v0 * b0 / 30,
         W**4 * b0**2 / 20)
print("sizes of v^2, v b, b^2 terms in Q = "
      + ", ".join(f"{x:.3e}" for x in terms))

# Single errors: how epsilon and nu are related, and the role of the window.
v_small, v_large, b_single = 0.001, 0.01, 0.01
Dv, eps_v = measures(*pair(1.0, 1.0, B1, v_small, 0.0), 1.0)
Dh, eps_h = measures(*pair(1.0, 1.0, B1, v_small, 0.0), 1.0, W / 2)
Db, eps_b = measures(*pair(1.0, 1.0, B1, 0.0, b_single), 1.0)
ratio_v = eps_v / (100 * v_small)
ratio_b = eps_b / (100 * b_single / 20)
assert abs(ratio_v / (np.sqrt(15) / (100 * W)) - 1) < 0.03
assert abs(ratio_b / 0.3 - 1) < 0.03
assert abs(Dh / Dv - 0.5) < 0.02 and abs(eps_h / eps_v - 2) < 0.06
weight_b = np.sqrt(coef[2] / coef[0])
weight_B1 = B1 * np.sqrt(coef[4] / coef[0])
assert abs(weight_b / (W * np.sqrt(3 / 20)) - 1) < 0.03
assert abs(weight_B1 / (W**2 * B1 / np.sqrt(84)) - 1) < 0.04
print(f"{100 * v_small:.1f} % volume error: "
      f"Delta_1 = {SCALE * Dv:.4f} meV/atom, epsilon = {eps_v:.5f}")
print(f"{100 * b_single:.1f} % modulus error: "
      f"Delta_1 = {SCALE * Db:.4f} meV/atom, epsilon = {eps_b:.5f}")
print(f"epsilon/nu: volume only {ratio_v:.4f} "
      f"(leading {np.sqrt(15) / (100 * W):.4f}), modulus only {ratio_b:.4f}")
print(f"half window, {100 * v_small:.1f} % volume error: "
      f"Delta times {Dh / Dv:.4f}, epsilon times {eps_h / eps_v:.4f}")

# A volume error not small against w also raises the geometric mean of the
# two variances, which is what enters epsilon.
for w in (W, W / 2):
    D_big, eps_big = measures(*pair(1.0, 1.0, B1, v_large, 0.0), 1.0, w)
    e0 = np.sqrt(15) * v_large / w
    eps_shifted = e0 / np.sqrt(1 + e0**2 / 4)
    assert abs(eps_shifted / eps_big - 1) < 0.03   # remainder of order w^2
    print(f"{100 * v_large:.1f} % volume error, w = {w:.2f}: "
          f"Delta_1 = {SCALE * D_big:.4f} meV/atom")
    print(f"  epsilon = {eps_big:.4f}, leading {e0:.4f}, "
          f"with shifted minima {eps_shifted:.4f}")

print(f"window weight of b = {weight_b:.5f} "
      f"(leading {W * np.sqrt(3 / 20):.5f}), nu uses {1 / 20:.5f}")
print(f"window weight of relative B1 error = {weight_B1:.5f} "
      f"(leading {W**2 * B1 / np.sqrt(84):.5f}), nu uses {1 / 400:.5f}")
print("all assertions hold")
```

Running it gives:

```
window half-width w = 0.06; B1 = 4.0
1 bohr^3 GPa = 0.92490 meV
Vref = 30 bohr^3, Bref = 100 GPa, product = 2774.7 meV
coefficient: quadrature, leading formula, deviation in %
  v^2      1.2245e-03 1.2000e-03 +2.04
  v b      9.6022e-06 9.5040e-06 +1.03
  b^2      6.5997e-07 6.4800e-07 +1.85
  v d      8.9092e-07 8.6400e-07 +3.12
  d^2      1.9295e-10 1.8514e-10 +4.22
  variance 2.9657e-07 2.8800e-07 +2.97
correction ratio on halving the errors = 4.06
Morse solids: ratio of V*B = 3.5000, ratio of Delta = 3.5000
soft: V = 200 bohr^3, B = 10 GPa, V*B = 1849.8 meV
 v = 0.3 %, b = -4 %, Q = 1.0696e-08
  Delta   = 0.1933 meV/atom, leading 0.1913
  Delta_1 = 0.2900 meV/atom, leading 0.2870
  epsilon = 0.1911, leading 0.1927
  nu = 0.3606, leading 0.3606, normalized by curve b alone 0.3588
 v = 0.3 %, b = +4 %, Q = 1.2977e-08
  Delta   = 0.2128 meV/atom, leading 0.2107
  Delta_1 = 0.3192 meV/atom, leading 0.3161
  epsilon = 0.2104, leading 0.2123
  nu = 0.3606, leading 0.3606, normalized by curve b alone 0.3632
hard: V = 100 bohr^3, B = 300 GPa, V*B = 27746.9 meV
 v = 0.3 %, b = -4 %, Q = 1.0696e-08
  Delta   = 2.9001 meV/atom, leading 2.8697
  Delta_1 = 0.2900 meV/atom, leading 0.2870
  epsilon = 0.1911, leading 0.1927
  nu = 0.3606, leading 0.3606, normalized by curve b alone 0.3588
 v = 0.3 %, b = +4 %, Q = 1.2977e-08
  Delta   = 3.1918 meV/atom, leading 3.1609
  Delta_1 = 0.3192 meV/atom, leading 0.3161
  epsilon = 0.2104, leading 0.2123
  nu = 0.3606, leading 0.3606, normalized by curve b alone 0.3632
hard/soft: B ratio = 30, Delta ratio = 15.0000
sizes of v^2, v b, b^2 terms in Q = 1.080e-08, 1.140e-09, 1.037e-09
0.1 % volume error: Delta_1 = 0.0971 meV/atom, epsilon = 0.06422
1.0 % modulus error: Delta_1 = 0.0225 meV/atom, epsilon = 0.01492
epsilon/nu: volume only 0.6422 (leading 0.6455), modulus only 0.2984
half window, 0.1 % volume error: Delta times 0.4962, epsilon times 2.0037
1.0 % volume error, w = 0.06: Delta_1 = 0.9710 meV/atom
  epsilon = 0.6134, leading 0.6455, with shifted minima 0.6143
1.0 % volume error, w = 0.03: Delta_1 = 0.4818 meV/atom
  epsilon = 1.0857, leading 1.2910, with shifted minima 1.0847
window weight of b = 0.02322 (leading 0.02324), nu uses 0.05000
window weight of relative B1 error = 0.00159 (leading 0.00157), nu uses 0.00250
all assertions hold
```
